**Direction update and momentum balance in a binary collision**

The program tests the update of the projectile direction `u1` and recoil direction `u2` from the incoming direction `u`, the centre-of-mass angle `theta` and an azimuth, using one transverse basis built from the z axis or, near the pole, from the x axis. `psi` and `chi` are the laboratory angles, and `p0`, `p1`, `p2` are the momenta of the incoming ion, the scattered ion and the recoil. It asserts that the final momenta agree with integrated two-atom trajectories for five incoming directions; the worst difference is 1.9e-12 of `p0`. For 10,000 random collisions, half of them drawn close to a pole, it asserts momentum, energy and angle agreement at rounding level, and the worst momentum residual is 8.5e-16 of `p0`. Further assertions cover the loss of accuracy of sqrt(1-w^2) near the pole, the smallest sine for three switch values, the azimuth shift between the two frames, and the digits lost when the projectile energy is formed as E-T. They also show, for one scattering angle, that a shared basis with vectors of the wrong length passes the momentum check before the directions are normalised and fails it afterwards. Even after normalising, such a length error can go unseen when `theta` is near 0 or 180 degrees, and an azimuth error shared by both particles always passes. The worked example is a 60 keV Cd ion striking a Te atom in CdTe, with a residual of 2.0e-16 of `p0`. The last lines estimate the uncertainty from the screening function and the size of effects that the model leaves out; Moliere instead of ZBL screening lowers the centre-of-mass angle by 3.4 degrees.

## Numerical check

```python
"""Direction update after an elastic binary collision, with vector momentum check.

Result under test: for a projectile (mass m1, energy E, unit direction u) and a
target atom (mass m2) at rest, centre-of-mass angle theta and azimuth az,
    u1 = cos(psi) u + sin(psi) (cos(az) e1 + sin(az) e2)     projectile
    u2 = cos(chi) u - sin(chi) (cos(az) e1 + sin(az) e2)     recoil
satisfy p0 u = p1 u1 + p2 u2 to rounding error, for every u, if the transverse
basis (e1, e2) is built from z, or from x when u is close to the z axis.
psi, chi: laboratory angles; E1, T: energies of projectile and recoil afterwards.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

EPS = np.finfo(float).eps
SWITCH = 1 / math.sqrt(2)
rng = np.random.default_rng(7)


def reference_axis(u, switch=SWITCH):
    return 2 if abs(u[2]) <= switch else 0


def transverse_basis(u, axis, from_cosine=False):
    """Right-handed basis normal to u; from_cosine uses sqrt(1-w^2) for the sine."""
    i, j = (axis + 1) % 3, (axis + 2) % 3
    w, p, q = u[axis], u[i], u[j]
    s = math.sqrt(1 - w * w) if from_cosine else math.hypot(p, q)
    e1, e2 = np.zeros(3), np.zeros(3)
    e1[i], e1[j], e1[axis] = p * w / s, q * w / s, -s
    e2[i], e2[j] = -q / s, p / s
    return e1, e2


def lab_kinematics(m1, m2, energy, theta):
    a = m2 / m1
    sh, ch = math.sin(theta / 2), math.cos(theta / 2)
    psi = math.atan2(2 * a * sh * ch, (1 - a) + 2 * a * ch * ch)
    chi = (math.pi - theta) / 2
    e_proj = energy * ((1 - a)**2 + 4 * a * ch * ch) / (1 + a)**2
    e_rec = energy * 4 * a * sh * sh / (1 + a)**2
    return psi, chi, e_proj, e_rec


def new_directions(u, psi, chi, az, basis, normalise=True):
    side = math.cos(az) * basis[0] + math.sin(az) * basis[1]
    u1 = math.cos(psi) * u + math.sin(psi) * side
    u2 = math.cos(chi) * u - math.sin(chi) * side
    if normalise:
        u1, u2 = u1 / np.linalg.norm(u1), u2 / np.linalg.norm(u2)
    return u1, u2


def momentum(m, energy):
    return math.sqrt(2 * m * energy)


def relative_residual(u, u1, u2, p0, p1, p2):
    return np.linalg.norm(p0 * u - p1 * u1 - p2 * u2) / p0


def direction(tilt, twist):
    return np.array([math.sin(tilt) * math.cos(twist),
                     math.sin(tilt) * math.sin(twist), math.cos(tilt)])


def angle_between(a, b):
    return math.atan2(np.linalg.norm(np.cross(a, b)), float(a @ b))


# Screening functions: sum of c*exp(-d*r/a)
ZBL = (np.array([0.18175, 0.50986, 0.28022, 0.02817]),
       np.array([3.19980, 0.94229, 0.40290, 0.20162]))
MOLIERE = (np.array([0.35, 0.55, 0.10]), np.array([0.3, 1.2, 6.0]))
COULOMB = (np.array([1.0]), np.array([0.0]))


def scattering_angle(b, e_cm, strength, length, screen, nodes=120):
    """Classical scattering integral; returns theta and closest approach."""
    c, d = screen
    k, beta = strength / (length * e_cm), b / length

    def phi(x):
        return np.exp(-np.multiply.outer(x, d)) @ c

    x0 = brentq(lambda x: x * x - k * x * phi(x) - beta**2, beta, beta + k,
                xtol=1e-15, rtol=4 * EPS)
    t, wt = np.polynomial.legendre.leggauss(nodes)
    alpha, wt = (t + 1) * math.pi / 4, wt * math.pi / 4
    x = x0 / np.sin(alpha)
    g = 1 - k * phi(x) / x - (beta / x)**2
    integral = np.sum(wt * np.cos(alpha) / np.sqrt(g))
    return math.pi - 2 * beta / x0 * integral, x0 * length


# ---------------- example inputs: Cd ion on a Te atom of CdTe ----------------
z1, z2 = 48, 52
m1, m2 = 112.41 * sc.atomic_mass, 127.60 * sc.atomic_mass
energy = 60e3 * sc.e
tilt, twist, azimuth = np.radians([7.0, 30.0, 40.0])
b = 0.010e-9
bohr = sc.physical_constants["Bohr radius"][0]
strength = z1 * z2 * sc.e**2 / (4 * math.pi * sc.epsilon_0)
length = 0.8854 * bohr / (z1**0.23 + z2**0.23)
ratio = m2 / m1
e_cm = energy * m2 / (m1 + m2)
theta, r_min = scattering_angle(b, e_cm, strength, length, ZBL)
theta_half, _ = scattering_angle(b, e_cm, strength, length, ZBL, 60)
assert abs(theta - theta_half) < 1e-5
theta_c, _ = scattering_angle(b, e_cm, strength, length, COULOMB)
assert abs(theta_c - 2 * math.atan(strength / (2 * e_cm * b))) < 1e-7

# ---------------- trajectories of both atoms against the algorithm -----------
coupling = strength / (length * 2 * energy)   # units: length, m1, initial speed


def motion(_, y):
    sep = y[0:3] - y[3:6]
    r = math.sqrt(sep @ sep)
    c, d = ZBL
    force = coupling * np.sum(c * np.exp(-d * r) * (1 / r**2 + d / r)) * sep / r
    return np.concatenate([y[6:12], force, -force / ratio])


u_in = direction(tilt, twist)
cases = [np.array([0.0, 0.0, 1.0]), u_in, -direction(1e-9, 1.0),
         np.array([1.0, 0.0, 0.0]), direction(1.1, 2.5)]
traj_error = 0.0
for u in cases:
    offset = np.cross(u, np.array([0.3, -0.8, 0.52]))
    offset /= np.linalg.norm(offset)
    start = np.concatenate([-120 * u + offset * b / length, np.zeros(3),
                            u, np.zeros(3)])
    sol = solve_ivp(motion, (0, 240), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=2.0)
    v1, v2 = sol.y[6:9, -1], sol.y[9:12, -1]
    basis = transverse_basis(u, reference_axis(u))
    az = math.atan2(offset @ basis[1], offset @ basis[0])
    psi, chi, ea, eb = lab_kinematics(m1, m2, energy, theta)
    ua, ub = new_directions(u, psi, chi, az, basis)
    p0 = momentum(m1, energy)
    traj_error = max(traj_error,
                     np.linalg.norm(v1 - ua * momentum(m1, ea) / p0),
                     np.linalg.norm(ratio * v2 - ub * momentum(m2, eb) / p0))
assert traj_error < 1e-6

# ---------------- random collisions, half of them very close to a pole -------
n_random = 10000
worst_p = worst_e = worst_angle = worst_shift = 0.0
for n in range(n_random):
    if n % 2:
        t = 10**rng.uniform(-12, 0)
    else:
        t = math.acos(rng.uniform(-1, 1))
    u = direction(t, rng.uniform(0, 2 * math.pi)) * rng.choice([-1, 1])
    u /= np.linalg.norm(u)
    ma, mb = m1, m1 * 10**rng.uniform(-2, 2)
    th, az = rng.uniform(0, math.pi), rng.uniform(0, 2 * math.pi)
    psi, chi, ea, eb = lab_kinematics(ma, mb, energy, th)
    ua, ub = new_directions(u, psi, chi, az, transverse_basis(u, reference_axis(u)))
    worst_p = max(worst_p, relative_residual(
        u, ua, ub, momentum(ma, energy), momentum(ma, ea), momentum(mb, eb)))
    worst_e = max(worst_e, abs(ea + eb - energy) / energy)
    worst_angle = max(worst_angle, abs(angle_between(u, ua) - psi),
                      abs(angle_between(u, ub) - chi))
    if n % 20 == 0:   # same side vector described in the x frame and the z frame
        fx, fz = transverse_basis(u, 0), transverse_basis(u, 2)
        az_z = az + math.atan2(u[1], -u[0] * u[2])
        diff = (math.cos(az) * fx[0] + math.sin(az) * fx[1]
                - math.cos(az_z) * fz[0] - math.sin(az_z) * fz[1])
        worst_shift = max(worst_shift, np.linalg.norm(diff))
assert worst_p < 16 * EPS and worst_e < 16 * EPS
assert worst_angle < 32 * EPS and worst_shift < 1e-13

# ---------------- pole error of the sine taken from 1-w^2 --------------------
psi, chi, e_proj, e_rec = lab_kinematics(m1, m2, energy, theta)
p0, p1, p2 = momentum(m1, energy), momentum(m1, e_proj), momentum(m2, e_rec)
pole_rows = []
for t0 in (1e-3, 1e-4, 1e-5, 1e-6):
    bad, good, worst_u = 0.0, 0.0, None
    for t in t0 * rng.uniform(1.0, 1.2, 300):
        u = direction(t, 0.7)
        err = abs(np.linalg.norm(transverse_basis(u, 2, True)[1]) - 1)
        good = max(good, abs(np.linalg.norm(transverse_basis(u, 2)[1]) - 1))
        if err > bad:
            bad, worst_u = err, u
    assert 1e-17 < bad * t0**2 < 3e-16 and good < 8 * EPS
    pole_rows.append((t0, bad, good))
sine_lost = math.sqrt(1 - math.cos(1e-8)**2)
assert sine_lost == 0.0

# At this theta, a wrong length in the shared basis shows only after normalising
faulty = transverse_basis(worst_u, 2, True)
raw = new_directions(worst_u, psi, chi, azimuth, faulty, normalise=False)
unit = new_directions(worst_u, psi, chi, azimuth, faulty)
blind = relative_residual(worst_u, *raw, p0, p1, p2)
seen = relative_residual(worst_u, *unit, p0, p1, p2)
assert blind < 16 * EPS and seen > 1e-7

# ---------------- smallest sine for several switch values --------------------
sine_rows = []
for c in (0.5, SWITCH, 0.9):
    smallest = 1.0
    for t in np.linspace(0, math.pi, 20001):
        u = direction(t, 0.0)
        smallest = min(smallest, math.sqrt(max(0, 1 - u[reference_axis(u, c)]**2)))
    assert abs(smallest - min(math.sqrt(1 - c * c), c)) < 1e-3
    sine_rows.append((c, smallest))

# ---------------- equal masses, nearly full transfer: E-T loses digits -------
loss_sub = loss_safe = 0.0
for delta in np.logspace(-8, -6, 100):
    ps, ch, ea, eb = lab_kinematics(m1, m1, energy, math.pi - delta)
    ua, ub = new_directions(u_in, ps, ch, azimuth, transverse_basis(u_in, 0))
    p_sub = momentum(m1, max(energy - eb, 0.0))
    loss_sub = max(loss_sub, relative_residual(u_in, ua, ub, p0, p_sub,
                                               momentum(m1, eb)))
    loss_safe = max(loss_safe, relative_residual(u_in, ua, ub, p0, momentum(m1, ea),
                                                 momentum(m1, eb)))
assert loss_sub > 1e-10 and loss_safe < 16 * EPS

# ---------------- worked example ---------------------------------------------
axis = reference_axis(u_in)
assert axis == 0
e1, e2 = transverse_basis(u_in, axis)
u1, u2 = new_directions(u_in, psi, chi, azimuth, (e1, e2))
residual = relative_residual(u_in, u1, u2, p0, p1, p2)
assert residual < 16 * EPS
frame_shift = math.atan2(u_in[1], -u_in[0] * u_in[2])
_, u2_mixed = new_directions(u_in, psi, chi, azimuth, transverse_basis(u_in, 2))
mixed = relative_residual(u_in, u1, u2_mixed, p0, p1, p2)
assert abs(mixed - 2 * p1 * math.sin(psi) * abs(math.sin(frame_shift / 2)) / p0) < 1e-13

# ---------------- neglected effects for the same numbers ---------------------
length_m = 0.8854 * bohr / (math.sqrt(z1) + math.sqrt(z2))**(2 / 3)
theta_m, _ = scattering_angle(b, e_cm, strength, length_m, MOLIERE)
rec_m = lab_kinematics(m1, m2, energy, theta_m)[3]
speed = p0 / m1
zs = z1 + z2
q_loss = (0.35 * zs**(5 / 3) * sc.hbar * speed / bohr
          / (1 + 0.16 * zs**(1 / 3) * r_min / bohr)**5)
f = math.sqrt(1 - q_loss / e_cm)
chi_q = math.atan2(f * math.sin(theta), 1 - f * math.cos(theta))
psi_q = math.atan2(ratio * f * math.sin(theta), 1 + ratio * f * math.cos(theta))
m2_alt = m2 + 2 * sc.atomic_mass
theta_alt, _ = scattering_angle(b, energy * m2_alt / (m1 + m2_alt), strength, length, ZBL)
rec_alt = lab_kinematics(m1, m2_alt, energy, theta_alt)[3]
thermal = math.sqrt(3 * m2 * sc.k * 300) / p0
duration = 2 * r_min / speed
phonon = 4e12
binding = (2 * math.pi * phonon * duration)**2
relativity = energy / (4 * m1 * sc.c**2)

kev, deg, pu = 1e3 * sc.e, math.degrees, 1e-20


def vec(v, digits=6):
    return " ".join(f"{x:+.{digits}f}" for x in v)


print(f"masses Cd, Te: {m1/sc.atomic_mass:.2f}, {m2/sc.atomic_mass:.2f} u; A = {ratio:.5f}")
print(f"ion energy: {energy/kev:.1f} keV; centre-of-mass energy: {e_cm/kev:.3f} keV")
print(f"tilt, twist, azimuth (x frame): {deg(tilt):.1f}, {deg(twist):.1f}, {deg(azimuth):.1f} deg")
print(f"impact parameter: {b*1e9:.4f} nm; ZBL length: {length*1e9:.6f} nm")
print(f"closest approach: {r_min*1e9:.5f} nm")
print(f"centre-of-mass angle: {deg(theta):.4f} deg")
print(f"its shift, 60 to 120 nodes: {deg(abs(theta-theta_half)):.1e} deg")
print(f"lab angles psi, chi: {deg(psi):.4f}, {deg(chi):.4f} deg")
print(f"energies after, projectile, recoil: {e_proj/kev:.4f}, {e_rec/kev:.4f} keV")
print(f"u  = {vec(u_in)}")
print(f"sine to x axis, to z axis: {math.hypot(u_in[1], u_in[2]):.6f}, {math.hypot(u_in[0], u_in[1]):.6f}")
print(f"e1 = {vec(e1)}")
print(f"e2 = {vec(e2)}")
print(f"u1 = {vec(u1)}")
print(f"u2 = {vec(u2)}")
print(f"angles to normal after, projectile, recoil: {deg(math.acos(u1[2])):.3f}, {deg(math.acos(u2[2])):.3f} deg")
print(f"p0, p1, p2: {p0/pu:.5f}, {p1/pu:.5f}, {p2/pu:.5f} 1e-20 kg m/s")
print(f"p0 u  = {vec(p0*u_in/pu, 5)} 1e-20 kg m/s")
print(f"p1 u1 = {vec(p1*u1/pu, 5)} 1e-20 kg m/s")
print(f"p2 u2 = {vec(p2*u2/pu, 5)} 1e-20 kg m/s")
print(f"example momentum residual / p0: {residual:.1e}")
print(f"frame shift Delta: {deg(frame_shift):.3f} deg; azimuth in z frame: {deg(azimuth+frame_shift)%360:.3f} deg")
print(f"residual / p0 if recoil uses z frame: {mixed:.4f}")
print(f"trajectory minus algorithm, worst of {len(cases)}, / p0: {traj_error:.1e}")
print(f"machine epsilon: {EPS:.2e}; random collisions: {n_random}")
print(f"worst relative momentum, energy residual: {worst_p:.1e}, {worst_e:.1e}")
print(f"worst angle error: {worst_angle:.1e} rad")
for t0, bad, good in pole_rows:
    print(f"tilt {t0:.0e} rad: norm error, sqrt(1-w^2) {bad:.1e}, hypot {good:.1e}")
print(f"sqrt(1-w^2) at tilt 1e-8 rad: {sine_lost:.1f}")
print(f"faulty basis, residual / p0 raw, normalised: {blind:.1e}, {seen:.1e}")
for c, smallest in sine_rows:
    print(f"switch value {c:.4f}: smallest sine {smallest:.4f}")
print(f"equal masses near 180 deg, residual / p0 with E-T, safe: {loss_sub:.1e}, {loss_safe:.1e}")
print(f"Moliere instead of ZBL: angle {deg(theta_m):.3f} deg, recoil {rec_m/kev:.3f} keV")
print(f"Firsov electronic loss: {q_loss/kev:.3f} keV")
print(f"its shift of psi, chi: {deg(psi_q-psi):+.3f}, {deg(chi_q-chi):+.3f} deg")
print(f"target heavier by 2 u: recoil energy change {100*(rec_alt/e_rec-1):+.3f} %")
print(f"thermal target momentum at 300 K / p0: {thermal:.1e}")
print(f"collision time: {duration*1e15:.3f} fs; rough phonon frequency: {phonon/1e12:.0f} THz")
print(f"lattice impulse / p0, order of: {binding:.0e}")
print(f"relativistic momentum correction: {relativity:.1e}")
print("all assertions hold")
```

Output:

```
masses Cd, Te: 112.41, 127.60 u; A = 1.13513
ion energy: 60.0 keV; centre-of-mass energy: 31.899 keV
tilt, twist, azimuth (x frame): 7.0, 30.0, 40.0 deg
impact parameter: 0.0100 nm; ZBL length: 0.009528 nm
closest approach: 0.02350 nm
centre-of-mass angle: 107.0363 deg
its shift, 60 to 120 nodes: 1.8e-11 deg
lab angles psi, chi: 58.4100, 36.4818 deg
energies after, projectile, recoil: 21.3660, 38.6340 keV
u  = +0.105542 +0.060935 +0.992546
sine to x axis, to z axis: 0.994415, 0.121869
e1 = -0.994415 +0.006467 +0.105344
e2 = +0.000000 -0.998121 +0.061277
u1 = -0.593600 -0.510369 +0.622224
u2 = +0.537782 +0.427511 +0.726653
angles to normal after, projectile, recoil: 51.521, 43.393 deg
p0, p1, p2: 5.99063, 3.57486, 5.12159 1e-20 kg m/s
p0 u  = +0.63226 +0.36504 +5.94598 1e-20 kg m/s
p1 u1 = -2.12204 -1.82450 +2.22436 1e-20 kg m/s
p2 u2 = +2.75430 +2.18954 +3.72162 1e-20 kg m/s
example momentum residual / p0: 2.0e-16
frame shift Delta: 149.814 deg; azimuth in z frame: 189.814 deg
residual / p0 if recoil uses z frame: 0.9816
trajectory minus algorithm, worst of 5, / p0: 1.9e-12
machine epsilon: 2.22e-16; random collisions: 10000
worst relative momentum, energy residual: 8.5e-16, 4.9e-16
worst angle error: 4.4e-16 rad
tilt 1e-03 rad: norm error, sqrt(1-w^2) 7.2e-11, hypot 0.0e+00
tilt 1e-04 rad: norm error, sqrt(1-w^2) 6.5e-09, hypot 1.1e-16
tilt 1e-05 rad: norm error, sqrt(1-w^2) 5.4e-07, hypot 1.1e-16
tilt 1e-06 rad: norm error, sqrt(1-w^2) 5.4e-05, hypot 0.0e+00
sqrt(1-w^2) at tilt 1e-8 rad: 0.0
faulty basis, residual / p0 raw, normalised: 1.3e-17, 2.7e-05
switch value 0.5000: smallest sine 0.5001
switch value 0.7071: smallest sine 0.7071
switch value 0.9000: smallest sine 0.4360
equal masses near 180 deg, residual / p0 with E-T, safe: 1.1e-08, 2.2e-16
Moliere instead of ZBL: angle 103.685 deg, recoil 36.949 keV
Firsov electronic loss: 0.724 keV
its shift of psi, chi: -0.440, -0.243 deg
target heavier by 2 u: recoil energy change -0.377 %
thermal target momentum at 300 K / p0: 8.6e-04
collision time: 0.146 fs; rough phonon frequency: 4 THz
lattice impulse / p0, order of: 1e-05
relativistic momentum correction: 1.4e-07
all assertions hold
```
